# Why valence-electron tunnelling starts near one silicon gap of oxide drop: a program that tests the result

```python
"""
Result under test: in an inverted n-channel silicon device with an n-type
silicon gate, substrate valence electrons start to tunnel to the gate at
    q V_ox = E_g + max(zeta_g, 0)        (cold gate, flat gate bands),
and at q V_ox = E_g when thermal empty states in the gate are counted.
V_ox: oxide drop; E_g: silicon gap; zeta_g: gate Fermi level minus gate
conduction edge; zeta_s: the same difference at the substrate surface.
Gate voltage: V_G = V_ox + V_poly + zeta_s - zeta_g, V_poly = gate bending.
Units inside: eV, V, nm, elementary charges. Electron energies in the
transport part are measured from the substrate conduction edge at the oxide.
The transport model is a one-dimensional two-band chain (relative currents).
Its transmissions and the current ratio between two oxide thicknesses are not
converged at the 0.1 nm site spacing: read them as orders of magnitude.
The currents with bent bands are rough at low drops. At 0.8 V the site spacing
shifts them by tens of percent, and quantized levels, which are left out of the
band profile, would raise the current with both sides bent more than tenfold.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid
from scipy.interpolate import CubicSpline
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit, ai_zeros

# Rough typical inputs for a silicon transistor with a thin oxide
TEMP = 300.0
GAP = 1.12
GAP_OXIDE = 9.0
OFFSET = 3.1             # oxide conduction edge above silicon conduction edge
T_OX = 1.5
N_ACC = 1e18 * 1e-21     # per nm^3
N_DON = 1e20 * 1e-21
MASS_DOS_C, MASS_DOS_V = 1.08, 0.81
MASS_CHAIN, MASS_OXIDE = 0.3, 0.5
MASS_LONG, MASS_TRANS = 0.916, 0.19
BREAKDOWN = 10.0         # MV/cm, rough

KT = const.k * TEMP / const.e
HB2M = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # eV nm^2
EPS0 = const.epsilon_0 / const.e * 1e-9                   # 1/(V nm)
EPS_SI, EPS_OX = 11.7 * EPS0, 3.9 * EPS0
N_C = 2 * (MASS_DOS_C * KT / (4 * np.pi * HB2M))**1.5
N_V = 2 * (MASS_DOS_V * KT / (4 * np.pi * HB2M))**1.5

# ---------- Fermi-Dirac integral of order 1/2, tabulated ----------
u = np.arange(0, 15, 0.01)
eta_table = np.arange(-90, 90.01, 0.1)
fd_table = (4 / np.sqrt(np.pi) * 0.01
            * (u**2 * expit(eta_table[:, None] - u**2)).sum(axis=1))
log_fd = CubicSpline(eta_table, np.log(fd_table))


def fermi_half(eta):
    """Value and derivative of the normalized integral."""
    eta = np.clip(eta, -90, 90)
    value = np.exp(log_fd(eta))
    return value, value * log_fd(eta, 1)


ZETA_G = KT * brentq(lambda e: fermi_half(e)[0] - N_DON / N_C, -20, 20)
eta_hole = brentq(lambda e: fermi_half(e)[0] - N_ACC / N_V, -20, 20)
PHI_BULK = -GAP - KT * eta_hole     # Fermi level minus E_C, deep substrate

# ---------- Charge integrals: surface field fixes the bending ----------
phi_grid = np.linspace(PHI_BULK, 0.9, 40001)
charge = (N_C * fermi_half(phi_grid / KT)[0] + N_ACC
          - N_V * fermi_half((-phi_grid - GAP) / KT)[0])
field2_sub = 2 / EPS_SI * cumulative_trapezoid(charge, phi_grid, initial=0)
bend_grid = np.linspace(0, 1.0, 20001)
charge_gate = N_DON - N_C * fermi_half((ZETA_G - bend_grid) / KT)[0]
field2_gate = 2 / EPS_SI * cumulative_trapezoid(charge_gate, bend_grid,
                                                initial=0)


def surface_zeta(v_ox):
    field = EPS_OX / EPS_SI * v_ox / T_OX
    return np.interp(field**2, field2_sub, phi_grid)


def gate_bending(v_ox):
    field = EPS_OX / EPS_SI * v_ox / T_OX
    return np.interp(field**2, field2_gate, bend_grid)


# ---------- Finite-difference Poisson solution at a given V_G ----------
def solve_poisson(v_gate, bend_gate):
    h = 0.05
    i_gate = 300 if bend_gate else 0
    i_sub = i_gate + int(round(T_OX / h))
    size = i_sub + 1401
    index = np.arange(size)
    x = (index - i_sub) * h
    eps = np.full(size - 1, EPS_SI)
    eps[i_gate:i_sub] = EPS_OX
    w_gate = np.where(index < i_gate, h, 0.0)
    w_gate[i_gate] = h / 2
    w_sub = np.where(index > i_sub, h, 0.0)
    w_sub[i_sub] = h / 2
    left = v_gate + ZETA_G
    phi = np.where(x >= 0, PHI_BULK * (1 - np.clip(1 - x / 37, 0, 1)**2),
                   left * np.clip(-x / T_OX, 0, 1))
    phi[0], phi[-1] = left, PHI_BULK
    for _ in range(400):
        n, dn = fermi_half(phi / KT)
        p, dp = fermi_half((-phi - GAP) / KT)
        ng, dng = fermi_half((phi - v_gate) / KT)
        rho = (w_sub * (N_V * p - N_C * n - N_ACC)
               + w_gate * (N_DON - N_C * ng))
        drho = -(w_sub * (N_V * dp + N_C * dn) + w_gate * N_C * dng) / KT
        flux = eps * np.diff(phi) / h
        residual = flux[1:] - flux[:-1] + rho[1:-1]
        band = np.zeros((3, size - 2))
        band[0, 1:] = eps[1:-1] / h
        band[1] = -(eps[1:] + eps[:-1]) / h + drho[1:-1]
        band[2, :-1] = eps[1:-1] / h
        step = solve_banded((1, 1), band, -residual)
        phi[1:-1] += np.clip(step, -0.1, 0.1)
        if np.max(np.abs(step)) < 1e-9:
            break
    else:
        raise AssertionError("Poisson iteration did not converge")
    return x, phi, phi[i_gate] - phi[i_sub], phi[i_sub]


# ---------- Two-band chain: transmission from the Hamiltonian ----------
SITE = 0.1
HOP_SI = np.sqrt(HB2M / MASS_CHAIN * GAP) / (2 * SITE)
HOP_OX = np.sqrt(HB2M / MASS_OXIDE * GAP_OXIDE) / (2 * SITE)


def lead_surface(energy, edge, sign, gap):
    """Surface Green function of a semi-infinite alternating chain."""
    middle = edge - gap / 2
    a = energy - middle - sign * gap / 2
    b = energy - middle + sign * gap / 2
    root = np.sqrt(np.maximum(4 * a * b * HOP_SI**2 - (a * b)**2, 0))
    return (b - 1j * root / np.abs(a)) / (2 * HOP_SI**2)


def transmission(energy, edge, oxide, edge_left, edge_right,
                 offset=OFFSET, gap=GAP):
    count = len(edge)
    sign = 1 - 2 * (np.arange(count) % 2)
    middle = np.where(oxide, edge + offset - GAP_OXIDE / 2, edge - gap / 2)
    onsite = middle + sign * np.where(oxide, GAP_OXIDE, gap) / 2
    hop = np.concatenate(([HOP_SI], np.where(oxide, HOP_OX, HOP_SI),
                          [HOP_SI]))
    bond = (hop[1:] + hop[:-1]) / 2
    sigma_l = bond[0]**2 * lead_surface(energy, edge_left, -1, gap)
    sigma_r = bond[-1]**2 * lead_surface(energy, edge_right, -sign[-1], gap)
    green = 1 / (energy - onsite[0] - sigma_l)
    amplitude = green.copy()
    for j in range(1, count):
        inverse = energy - onsite[j] - bond[j]**2 * green
        if j == count - 1:
            inverse = inverse - sigma_r
        green = 1 / inverse
        amplitude = amplitude * bond[j] * green
    return 4 * sigma_l.imag * sigma_r.imag * np.abs(amplitude)**2


def occupation_difference(energy, mu_sub, mu_gate, kt):
    """f_sub - f_gate, written with empty fractions to keep accuracy."""
    return expit((energy - mu_gate) / kt) - expit((energy - mu_sub) / kt)


D_E = 1e-3


def flat_transmission(energy, v_ox, t_ox=T_OX, offset=OFFSET, gap=GAP):
    count = int(round(t_ox / SITE))
    edge = -v_ox * (np.arange(count) + 0.5) / count
    return transmission(energy, edge, np.ones(count, bool), 0.0, -v_ox,
                        offset, gap)


def flat_current(v_ox, zeta, kt, t_ox=T_OX, offset=OFFSET, gap=GAP):
    energy = -gap - (np.arange(1100) + 0.5) * D_E
    t = flat_transmission(energy, v_ox, t_ox, offset, gap)
    return D_E * np.sum(
        t * occupation_difference(energy, 0.2, -v_ox + zeta, kt))


def onset(zeta, kt, gap=GAP, **barrier):
    drops = np.arange(gap - 0.3, gap + 0.3, 0.004)
    current = np.array([flat_current(v, zeta, kt, gap=gap, **barrier)
                        for v in drops])
    return drops[np.argmax(current > 1e-10 * current[-1])]


# A uniform chain must transmit fully in its bands and not in its gap
probe = np.array([-1.9, -1.3, -0.7, -0.3, 0.2, 0.9])
uniform = transmission(probe, np.zeros(12), np.zeros(12, bool), 0.0, 0.0)
assert np.allclose(uniform, [1, 1, 0, 0, 1, 1], atol=1e-9)

COLD = 1e-6
on_edge = onset(0.0, COLD)
on_barrier = onset(0.0, COLD, t_ox=1.0, offset=2.5)
on_small_gap = onset(0.0, COLD, gap=0.8)
on_degenerate = onset(0.1, COLD)
on_nondegenerate = onset(-0.1, COLD)
on_warm = onset(0.1, KT)
# Tolerance: scan step of 4 mV plus energy step of 1 meV, doubled
for found, expected in ((on_edge, GAP), (on_barrier, GAP),
                        (on_small_gap, 0.8), (on_degenerate, GAP + 0.1),
                        (on_nondegenerate, GAP), (on_warm, GAP)):
    assert abs(found - expected) < 0.010, (found, expected)

# Full gate valence band blocks; empty states in a p-type gate do not
blocked = flat_current(0.5, 0.0, COLD)
p_gate = flat_current(0.5, -GAP - 0.1, COLD)
assert blocked == 0 and p_gate > 0
# Barrier changes the size of the current although not its onset
thin_ratio = (flat_current(1.3, 0.0, COLD, t_ox=1.0)
              / flat_current(1.3, 0.0, COLD))
assert thin_ratio > 10
# Inversion electrons have final states already at a small oxide drop
t_inversion_low = flat_transmission(np.array([0.05]), 0.2)[0]
assert t_inversion_low > 0
t_pair = flat_transmission(np.array([0.05, -GAP - 0.05]), 1.3)


# ---------- Same chain with the Poisson band profile ----------
def bent_current(v_ox, bend_gate):
    v_poly = gate_bending(v_ox) if bend_gate else 0.0
    v_gate = v_ox + v_poly + surface_zeta(v_ox) - ZETA_G
    x, phi, v_found, zeta_found = solve_poisson(v_gate, bend_gate)
    # 10 mV allows for the 0.05 nm grid in the steep surface layer
    assert abs(v_found - v_ox) < 0.010, (v_found, v_ox)
    assert np.all(np.diff(phi[x >= 0]) < 1e-7)   # holes are driven inward
    n_ox, n_gate = int(round(T_OX / SITE)), 120 if bend_gate else 0
    site_x = (np.arange(689, -n_ox - n_gate - 1, -1) + 0.5) * SITE
    edge = zeta_found - np.interp(site_x, x, phi)
    oxide = (site_x < 0) & (site_x > -T_OX)
    energy = -(np.arange(2220) + 0.5) * D_E
    t = transmission(energy, edge, oxide, zeta_found - phi[-1],
                     zeta_found - phi[0])
    mu_gate = zeta_found - v_gate
    current = D_E * np.sum(
        t * occupation_difference(energy, zeta_found, mu_gate, KT))
    return current, v_found


drops = np.array([0.6, 0.8, 1.0, GAP, 1.3, 1.5])
flat = np.array([flat_current(v, ZETA_G, KT) for v in drops])
bent_sub = np.array([bent_current(v, False) for v in drops])
bent_both = np.array([bent_current(v, True) for v in drops])
assert np.all(np.diff(bent_sub[:, 0]) > 0)
assert np.all(np.diff(bent_both[:, 0]) > 0)
scale = flat[-1]

# ---------- Sizes of neglected effects at V_ox = one gap ----------
field_ox = GAP / T_OX
field_si = EPS_OX / EPS_SI * field_ox
zeta_s, v_poly = surface_zeta(GAP), gate_bending(GAP)
vg_flat = GAP + zeta_s - ZETA_G
vg_bent = vg_flat + v_poly
sheet_total = EPS_SI * field_si
sheet_dep = np.sqrt(2 * EPS_SI * N_ACC * (zeta_s - PHI_BULK))
sheet_inv = sheet_total - sheet_dep
field_well = (sheet_dep + sheet_inv / 2) / EPS_SI
level = (-ai_zeros(1)[0][0] * (HB2M / MASS_LONG)**(1 / 3)
         * field_well**(2 / 3))
hx = 0.005
well_x = np.arange(1, 3000) * hx
kin = HB2M / MASS_LONG / hx**2
level_fd = eigh_tridiagonal(2 * kin + field_well * well_x,
                            np.full(len(well_x) - 1, -kin),
                            select='i', select_range=(0, 0))[0][0]
assert abs(level_fd / level - 1) < 1e-3
# Two equivalent valleys, spin included, lowest level only.
# The triangular well is rough: solved together with the potential, the level
# is about 0.285 eV and the rise of gate voltage about 0.20 V.
dos_2d = 2 * MASS_TRANS / (2 * np.pi * HB2M)
zeta_quantum = level + KT * np.log(np.expm1(sheet_inv / (dos_2d * KT)))
log_n = np.log(N_DON / (1e17 * 1e-21))
narrowing = 0.009 * (log_n + np.sqrt(log_n**2 + 0.5))   # Slotboom-de Graaff


def varshni(temp):
    return 1.17 - 4.73e-4 * temp**2 / (temp + 636)


gap_shift = varshni(400.0) - varshni(300.0)

print(f"Temperature: {TEMP:.0f} K; kT = {KT*1e3:.2f} meV")
print(f"Silicon gap: {GAP:.2f} eV")
print(f"Oxide gap: {GAP_OXIDE:.1f} eV; thickness: {T_OX:.1f} nm")
print(f"Barrier, conduction electrons: {OFFSET:.2f} eV")
print(f"Barrier, valence electrons: {OFFSET+GAP:.2f} eV")
print(f"Substrate acceptors: {N_ACC*1e21:.1e} cm^-3")
print(f"Gate donors: {N_DON*1e21:.1e} cm^-3")
print(f"Chain masses, silicon and oxide: {MASS_CHAIN}, {MASS_OXIDE} m_e")
print("Chain onset of valence current (scan step 0.004 V):")
print(f"  cold gate, zeta_g = 0: {on_edge:.3f} V")
print(f"  same, 1.0 nm oxide, 2.5 eV offset: {on_barrier:.3f} V")
print(f"  same, gap changed to 0.8 eV: {on_small_gap:.3f} V")
print(f"  cold gate, zeta_g = +0.1 eV: {on_degenerate:.3f} V")
print(f"  cold gate, zeta_g = -0.1 eV: {on_nondegenerate:.3f} V")
print(f"  300 K gate, zeta_g = +0.1 eV: {on_warm:.3f} V")
print(f"Current ratio, 1.0 to 1.5 nm oxide at 1.3 V (rough): {thin_ratio:.1e}")
print("Valence current at 0.5 V over flat 1.5 V current:")
print(f"  n-type gate: {blocked/scale:.1e}; p-type: {p_gate/scale:.1e}")
print(f"Inversion-electron transmission at 0.2 V: {t_inversion_low:.1e}")
print("Transmission at 1.3 V, 0.05 eV inside each band (rough):")
print(f"  conduction: {t_pair[0]:.1e}; valence: {t_pair[1]:.1e}")
print("Example at an oxide drop of one gap:")
print(f"  oxide field: {field_ox*10:.2f} MV/cm")
print(f"  silicon surface field: {field_si*10:.2f} MV/cm")
print(f"  gate zeta_g: {ZETA_G:.3f} eV")
print(f"  cold flat-gate onset: {GAP+max(ZETA_G,0):.3f} V")
print(f"  surface zeta_s, classical: {zeta_s:.3f} eV")
print(f"  gate voltage, flat gate: {vg_flat:.3f} V")
print(f"  gate bending V_poly: {v_poly:.3f} V")
print(f"  gate voltage, bent gate: {vg_bent:.3f} V")
print("Relative valence current at 300 K (flat at 1.5 V = 1):")
print("  V_ox (V)  flat     bent substrate  both bent")
for v, f, s, b in zip(drops, flat, bent_sub[:, 0], bent_both[:, 0]):
    print(f"  {v:.2f}      {f/scale:.1e}  {s/scale:.1e}"
          f"         {b/scale:.1e}")
worst = max(np.max(np.abs(bent_sub[:, 1] - drops)),
            np.max(np.abs(bent_both[:, 1] - drops)))
print(f"Largest Poisson error in oxide drop: {worst*1e3:.2f} mV")
print("Other neglected effects at one gap:")
print(f"  inversion density: {sheet_inv*1e14:.2e} cm^-2")
print(f"  lowest electron level (triangular well): {level:.3f} eV")
print(f"  surface zeta_s with that level: {zeta_quantum:.3f} eV")
print(f"  resulting rise of gate voltage, rough: {zeta_quantum-zeta_s:.3f} V")
print(f"  gate gap narrowing, rough: {narrowing:.3f} eV")
print(f"  gap change from 300 to 400 K: {gap_shift*1e3:.1f} meV")
print(f"  field over rough {BREAKDOWN:.0f} MV/cm breakdown: "
      f"{field_ox*10/BREAKDOWN:.2f}")
print("checks complete")
```

It prints:

```
Temperature: 300 K; kT = 25.85 meV
Silicon gap: 1.12 eV
Oxide gap: 9.0 eV; thickness: 1.5 nm
Barrier, conduction electrons: 3.10 eV
Barrier, valence electrons: 4.22 eV
Substrate acceptors: 1.0e+18 cm^-3
Gate donors: 1.0e+20 cm^-3
Chain masses, silicon and oxide: 0.3, 0.5 m_e
Chain onset of valence current (scan step 0.004 V):
  cold gate, zeta_g = 0: 1.124 V
  same, 1.0 nm oxide, 2.5 eV offset: 1.124 V
  same, gap changed to 0.8 eV: 0.804 V
  cold gate, zeta_g = +0.1 eV: 1.224 V
  cold gate, zeta_g = -0.1 eV: 1.124 V
  300 K gate, zeta_g = +0.1 eV: 1.124 V
Current ratio, 1.0 to 1.5 nm oxide at 1.3 V (rough): 2.9e+02
Valence current at 0.5 V over flat 1.5 V current:
  n-type gate: 0.0e+00; p-type: 3.3e-01
Inversion-electron transmission at 0.2 V: 5.2e-07
Transmission at 1.3 V, 0.05 eV inside each band (rough):
  conduction: 1.1e-06; valence: 3.5e-07
Example at an oxide drop of one gap:
  oxide field: 7.47 MV/cm
  silicon surface field: 2.49 MV/cm
  gate zeta_g: 0.064 eV
  cold flat-gate onset: 1.184 V
  surface zeta_s, classical: 0.143 eV
  gate voltage, flat gate: 1.199 V
  gate bending V_poly: 0.241 V
  gate voltage, bent gate: 1.440 V
Relative valence current at 300 K (flat at 1.5 V = 1):
  V_ox (V)  flat     bent substrate  both bent
  0.60      8.0e-22  1.2e-12         2.8e-10
  0.80      8.7e-22  5.6e-07         1.5e-04
  1.00      8.9e-22  4.4e-03         8.0e-02
  1.12      0.0e+00  7.3e-02         3.2e-01
  1.30      2.0e-01  5.0e-01         9.6e-01
  1.50      1.0e+00  1.4e+00         2.0e+00
Largest Poisson error in oxide drop: 0.22 mV
Other neglected effects at one gap:
  inversion density: 1.22e+13 cm^-2
  lowest electron level (triangular well): 0.234 eV
  surface zeta_s with that level: 0.309 eV
  resulting rise of gate voltage, rough: 0.166 V
  gate gap narrowing, rough: 0.125 eV
  gap change from 300 to 400 K: -27.6 meV
  field over rough 10 MV/cm breakdown: 0.75
checks complete
```
